**Zone-centre interband strengths in a (001) quantum well**

For one conduction spin, summed over the hole pair, the heavy hole has strength P²/2 in plane and 0 along growth, and the light hole P²/6 and 2P²/3. Here P² is the squared momentum matrix element between the S and X orbitals; the heavy-to-light pairs are 3:1 and 0:4 in units of P²/6. The program finds the hole states by diagonalization in the X, Y, Z basis with spin and asserts these values for several polarisations. It also asserts the square-well levels, the hard-wall formula for split-off mixing, and the return to overlap-corrected ideal strengths at very large spin-orbit splitting. Further assertions cover the fourth-power growth of the top subband's growth-polarised strength at small in-plane wavevector without a field, and its zone-centre zero in a field. Both hold for this valence Hamiltonian, which leaves out bulk inversion asymmetry. For a 10 nm GaAs well with rough typical parameters, the output shows an in-plane ratio of 2.75 instead of 3, and 2.33 in a field of 0.05 MV/cm. At the wavevector of an electron with kinetic energy kT, taken along [100], the growth-polarised strength of the top subband reaches 0.18 P².

## Program and output

```python
"""Zone-centre interband strengths in a (001) quantum well.

Result under test: for one conduction spin, summed over the hole pair, in
units of P^2 = |<S|p_x|X>|^2,
    heavy hole: 1/2 in plane, 0 along growth z
    light hole: 1/6 in plane, 2/3 along growth z
so heavy:light = 3:1 in plane and 0:4 along z (common unit P^2/6).
Conditions: zero in-plane wavevector, full envelope overlaps (equal ones
suffice for the ratios), and
spin-orbit splitting large compared with confinement.

Symbols: g1, g2, g3 Luttinger parameters; delta spin-orbit splitting;
Ep = 2 P^2/m0; C = hbar^2/(2 m0). Energies in eV, lengths in nm.
The valence Hamiltonian is written in the basis (X,Y,Z) x spin x envelope,
so the heavy- and light-hole states are found by diagonalization.
"""
import numpy as np
from scipy.constants import hbar, m_e, e as q_e, k as k_B
from scipy.optimize import brentq

C = hbar**2 / (2 * m_e) / q_e * 1e18          # eV nm^2

# Rough typical values for GaAs / Al0.3Ga0.7As at room temperature
g1, g2, g3 = 7.0, 2.1, 2.9
gap, delta, Ep, mass_e = 1.42, 0.34, 26.0, 0.067
offset_c, offset_v = 0.24, 0.13
width, temperature = 10.0, 300.0
field_MV_cm = 0.05
field = field_MV_cm * 0.1                     # V/nm

# Orbital angular momentum in the X, Y, Z basis, and Pauli matrices
eps = np.zeros((3, 3, 3))
for a, b, c in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    eps[a, b, c], eps[a, c, b] = 1, -1
orbital_L = -1j * eps
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
L_sigma = sum(np.kron(orbital_L[a], pauli[a]) for a in range(3))
assert np.allclose(np.linalg.eigvalsh(L_sigma), [-2, -2, 1, 1, 1, 1])


def valence_states(kx, kz, kz2, potential, so_split):
    """Eigenstates of the six-band valence Hamiltonian (electron energies)."""
    n = len(kz2)
    one = np.eye(n)
    along, across, cross = -(g1 + 4 * g2), -(g1 - 2 * g2), -6 * g3
    blocks = np.zeros((3, 3, n, n), complex)
    blocks[0, 0] = along * kx**2 * one + across * kz2
    blocks[1, 1] = across * (kx**2 * one + kz2)
    blocks[2, 2] = along * kz2 + across * kx**2 * one
    blocks[0, 2] = blocks[2, 0] = cross * kx * kz
    H = np.kron(so_split / 3 * (L_sigma - np.eye(6)), one)
    H = H + np.kron(np.eye(6), potential)
    for i in range(3):
        for j in range(3):
            unit = np.zeros((3, 3))
            unit[i, j] = 1
            H = H + C * np.kron(np.kron(unit, np.eye(2)), blocks[i, j])
    return np.linalg.eigh(H)


def top_pair(states):
    return states[0][-1], states[1][:, -2:]


def light_pair(states):
    """Highest pair containing the Z orbital (for zero in-plane wavevector)."""
    energy, vec = states
    for j in range(len(energy), 0, -2):
        pair = vec[:, j - 2:j]
        z_weight = np.sum(abs(pair.reshape(3, 2, -1, 2)[2])**2) / 2
        if z_weight > 0.1:
            return energy[j - 1], pair
    raise RuntimeError("no light-hole pair found")


def strength_matrix(pair, f_electron):
    """Matrix G with strength(e) = e* G e, in units of P^2."""
    amp = np.einsum('n,isnp->isp', f_electron, pair.reshape(3, 2, -1, 2))
    return np.einsum('isp,jsp->ij', amp.conj(), amp) / 2


def in_plane_and_growth(pair, f_electron):
    G = strength_matrix(pair, f_electron).real
    return (G[0, 0] + G[1, 1]) / 2, G[2, 2]


def bulk_states(kz):
    return valence_states(0.0, np.array([[kz]]), np.array([[kz**2]]),
                          np.zeros((1, 1)), delta)


# --- Ideal strengths: a vanishing confinement only selects the z axis
single = np.ones(1)
weak = bulk_states(1e-3)
G_heavy = strength_matrix(top_pair(weak)[1], single)
G_light = strength_matrix(light_pair(weak)[1], single)
for theta, phi in [(0, 0), (np.pi / 2, 0), (np.pi / 2, 1.1), (0.7, 2.0)]:
    pol = np.array([np.sin(theta) * np.cos(phi),
                    np.sin(theta) * np.sin(phi), np.cos(theta)])
    s_heavy = (pol @ G_heavy @ pol).real
    s_light = (pol @ G_light @ pol).real
    s2, c2 = np.sin(theta)**2, np.cos(theta)**2
    assert abs(s_heavy - s2 / 2) < 1e-5
    assert abs(s_light - (s2 / 6 + 2 * c2 / 3)) < 1e-5
    assert abs(s_heavy + s_light - 2 / 3) < 1e-5
assert abs(np.trace(G_heavy).real - 1) < 1e-5
assert abs(np.trace(G_light).real - 1) < 1e-5
ideal_heavy = (G_heavy[0, 0].real, G_heavy[2, 2].real)
ideal_light = (G_light[0, 0].real, G_light[2, 2].real)


# --- Split-off mixing with hard walls: closed formula against 6x6 matrix
def mixed_light(kz):
    Ek = C * kz**2
    angle = 0.5 * np.arctan(-4 * np.sqrt(2) * g2 * Ek / (delta - 2 * g2 * Ek))
    plane = (np.cos(angle) - np.sqrt(2) * np.sin(angle))**2 / 6
    growth = 2 / 3 * (np.cos(angle) + np.sin(angle) / np.sqrt(2))**2
    return angle, plane, growth


for scale in (0.5, 1.0, 2.0):
    kz = scale * np.pi / width
    numeric = in_plane_and_growth(light_pair(bulk_states(kz))[1], single)
    assert np.allclose(numeric, mixed_light(kz)[1:], atol=1e-9)
mix_angle, hard_plane, hard_growth = mixed_light(np.pi / width)

# --- Finite well in a sine basis inside a wide box
n_basis, box = 40, 3 * width
idx = np.arange(1, n_basis + 1)
m_i, n_i = np.meshgrid(idx, idx, indexing='ij')
k_n = idx * np.pi / box
kz2_mat = np.diag(k_n**2)
odd = (m_i + n_i) % 2 == 1
denominator = np.where(odd, m_i**2 - n_i**2, 1)
kz_mat = -1j * np.where(odd, 4 * m_i * n_i / (box * denominator), 0.0)
left, right = (box - width) / 2, (box + width) / 2


def cos_integral(q):
    safe = np.where(q == 0, 1, q) * np.pi
    value = (np.sin(safe * right / box) - np.sin(safe * left / box)) / safe
    return np.where(q == 0, width / box, value)


def z_integral(q):
    safe = np.where(q == 0, 1, q) * np.pi
    value = box / safe**2 * (np.where(q % 2 == 0, 1, -1) - 1)
    return np.where(q == 0, box / 2, value)


outside = np.eye(n_basis) - cos_integral(m_i - n_i) + cos_integral(m_i + n_i)
z_mat = (z_integral(m_i - n_i) - z_integral(m_i + n_i)
         - box / 2 * np.eye(n_basis))


def one_band(inverse_mass, barrier, slope=0.0):
    H = C * inverse_mass * kz2_mat + barrier * outside + slope * z_mat
    energy, vec = np.linalg.eigh(H)
    return energy[0], vec[:, 0]


def square_well_level(inverse_mass, barrier):
    def match(E):
        q = np.sqrt(E / (C * inverse_mass))
        kappa = np.sqrt((barrier - E) / (C * inverse_mass))
        return q * np.sin(q * width / 2) - kappa * np.cos(q * width / 2)
    hard_wall = C * inverse_mass * (np.pi / width)**2
    return brentq(match, 1e-9, min(hard_wall, barrier * (1 - 1e-12)))


E_el, f_el = one_band(1 / mass_e, offset_c)
E_hh, f_hh = one_band(g1 - 2 * g2, offset_v)
E_lh, f_lh = one_band(g1 + 2 * g2, offset_v)
# tolerance: truncation of the sine series at the potential step
for level, inv_m, barrier in [(E_el, 1 / mass_e, offset_c),
                              (E_hh, g1 - 2 * g2, offset_v),
                              (E_lh, g1 + 2 * g2, offset_v)]:
    assert abs(level - square_well_level(inv_m, barrier)) < 3e-5
overlap_hh, overlap_lh = (f_el @ f_hh)**2, (f_el @ f_lh)**2


def well(kx=0.0, so_split=delta, slope=0.0):
    potential = -offset_v * outside + slope * z_mat
    return valence_states(kx, kz_mat, kz2_mat, potential, so_split)


centre = well()
E6_hh, pair_hh = top_pair(centre)
E6_lh, pair_lh = light_pair(centre)
hh_plane, hh_growth = in_plane_and_growth(pair_hh, f_el)
lh_plane, lh_growth = in_plane_and_growth(pair_lh, f_el)
assert abs(E6_hh + E_hh) < 1e-9
assert abs(hh_plane - overlap_hh / 2) < 1e-8 and hh_growth < 1e-12
assert lh_plane > overlap_lh / 6 and lh_growth < 2 * overlap_lh / 3

# A very large spin-orbit splitting must restore the ideal strengths
# multiplied by the squared envelope overlap
lim_plane, lim_growth = in_plane_and_growth(
    light_pair(well(so_split=1000.0))[1], f_el)
assert abs(lim_plane - overlap_lh / 6) < 1e-3
assert abs(lim_growth - 2 * overlap_lh / 3) < 1e-3

# --- In-plane wavevector: growth-polarised strength of the top subband
small = [in_plane_and_growth(top_pair(well(kx=k))[1], f_el)[1]
         for k in (0.005, 0.01)]
growth_power = np.log2(small[1] / small[0])
assert abs(growth_power - 4) < 0.15           # next order in k^2 remains
kT = k_B * temperature / q_e
k_thermal = np.sqrt(mass_e * kT / C)
k_list = [0.05, 0.10, k_thermal]
k_results = [in_plane_and_growth(top_pair(well(kx=k))[1], f_el)
             for k in k_list]

# --- Field along growth
_, f_el_field = one_band(1 / mass_e, offset_c, field)
biased = well(slope=field)
fh_plane, fh_growth = in_plane_and_growth(top_pair(biased)[1], f_el_field)
E_lh_field, pair_lh_field = light_pair(biased)
fl_plane, fl_growth = in_plane_and_growth(pair_lh_field, f_el_field)
assert fh_growth < 1e-12
escape_height = offset_v - field * width / 2 + E_lh_field
assert escape_height > 0
escape_exponent = (4 / 3 * escape_height**1.5
                   / (np.sqrt(C * (g1 + 2 * g2)) * field))


# --- Valence admixture in the conduction state
def valence_admixture(kz):
    H = np.zeros((8, 8), complex)
    H[:2, :2] = gap * np.eye(2)
    H[2:, 2:] = delta / 3 * (L_sigma - np.eye(6))
    for s in range(2):
        H[s, 6 + s] = 1j * np.sqrt(C * Ep) * kz
        H[6 + s, s] = -1j * np.sqrt(C * Ep) * kz
    vec = np.linalg.eigh(H)[1][:, -1]
    return np.sum(abs(vec[2:])**2)


k_el = np.sqrt(np.sum(f_el**2 * k_n**2))
k_test = k_el / 10
leading = C * k_test**2 * Ep * (2 / 3 / gap**2 + 1 / 3 / (gap + delta)**2)
assert abs(valence_admixture(k_test) / leading - 1) < 0.01
admixture = valence_admixture(k_el)

# --- Transition energies and dipole lengths
trans_hh, trans_lh = gap + E_el - E6_hh, gap + E_el - E6_lh


def dipole(fraction, energy):
    return np.sqrt(C * Ep * fraction) / energy


print("INPUTS (rough typical GaAs / Al0.3Ga0.7As)")
print(f"well width {width:.1f} nm, temperature {temperature:.0f} K")
print(f"gap {gap:.2f} eV, spin-orbit splitting {delta:.2f} eV, Ep {Ep:.1f} eV")
print(f"g1, g2, g3 = {g1:.1f}, {g2:.1f}, {g3:.1f}; electron mass {mass_e:.3f} m0")
print(f"offsets: conduction {offset_c:.2f} eV, valence {offset_v:.2f} eV")
print("IDEAL STRENGTHS (in-plane, growth)")
print(f"heavy hole / P^2: {ideal_heavy[0]:.4f}, {abs(ideal_heavy[1]):.4f}")
print(f"light hole / P^2: {ideal_light[0]:.4f}, {ideal_light[1]:.4f}")
print(f"heavy hole / (P^2/6): {6*ideal_heavy[0]:.3f}, {abs(6*ideal_heavy[1]):.3f}")
print(f"light hole / (P^2/6): {6*ideal_light[0]:.3f}, {6*ideal_light[1]:.3f}")
print(f"heavy hole 2|p|^2/m0: {Ep*ideal_heavy[0]:.2f} eV in plane")
print(f"light hole 2|p|^2/m0: {Ep*ideal_light[0]:.2f} eV in plane, "
      f"{Ep*ideal_light[1]:.2f} eV growth")
print("FINITE WELL, ONE-BAND ENVELOPES")
print(f"electron level {1e3*E_el:.1f} meV")
print(f"heavy-hole level {1e3*E_hh:.1f} meV, light-hole {1e3*E_lh:.1f} meV")
print(f"squared overlaps: heavy {overlap_hh:.4f}, light {overlap_lh:.4f}")
print(f"in-plane ratio with overlaps only: {3*overlap_hh/overlap_lh:.3f}")
print("SPLIT-OFF MIXING, HARD WALLS")
print(f"E_k = {1e3*C*(np.pi/width)**2:.2f} meV, mixing angle {mix_angle:.4f} rad")
print(f"light hole / P^2: {hard_plane:.4f} in plane, {hard_growth:.4f} growth")
print(f"in-plane heavy/light ratio: {0.5/hard_plane:.3f}")
print("FINITE WELL, SIX-BAND")
print(f"light-hole level {-1e3*E6_lh:.1f} meV")
print(f"heavy hole / P^2: {hh_plane:.4f} in plane, {abs(hh_growth):.4f} growth")
print(f"light hole / P^2: {lh_plane:.4f} in plane, {lh_growth:.4f} growth")
print(f"in-plane heavy/light ratio: {hh_plane/lh_plane:.3f}")
print(f"light-hole growth/in-plane ratio: {lh_growth/lh_plane:.3f}")
print(f"transition energies: heavy {trans_hh:.3f} eV, light {trans_lh:.3f} eV")
print(f"dipole length heavy in plane: {dipole(hh_plane, trans_hh):.3f} nm")
print(f"dipole length light in plane: {dipole(lh_plane, trans_lh):.3f} nm")
print(f"dipole length light growth: {dipole(lh_growth, trans_lh):.3f} nm")
print("TOP SUBBAND, WAVEVECTOR ALONG CUBIC AXIS x (strengths / P^2)")
print(f"power of k in growth strength at small k: {growth_power:.3f}")
print(f"kT = {1e3*kT:.2f} meV, thermal electron k = {k_thermal:.3f} 1/nm")
for k, (plane, growth) in zip(k_list, k_results):
    print(f"k = {k:.3f} 1/nm: in plane {plane:.4f}, growth {growth:.5f}")
print(f"FIELD {field_MV_cm:.2f} MV/cm ALONG GROWTH (strengths / P^2)")
print(f"heavy hole: {fh_plane:.4f} in plane, {abs(fh_growth):.4f} growth")
print(f"light hole: {fl_plane:.4f} in plane, {fl_growth:.4f} growth")
print(f"in-plane heavy/light ratio: {fh_plane/fl_plane:.3f}")
print(f"light-hole tunnelling exponent (single-band barrier mass): {escape_exponent:.1f}")
print("CONDUCTION STATE")
print(f"valence admixture: {100*admixture:.2f} percent")
print("ALL CHECKS PASSED")
```

It prints:

```
INPUTS (rough typical GaAs / Al0.3Ga0.7As)
well width 10.0 nm, temperature 300 K
gap 1.42 eV, spin-orbit splitting 0.34 eV, Ep 26.0 eV
g1, g2, g3 = 7.0, 2.1, 2.9; electron mass 0.067 m0
offsets: conduction 0.24 eV, valence 0.13 eV
IDEAL STRENGTHS (in-plane, growth)
heavy hole / P^2: 0.5000, 0.0000
light hole / P^2: 0.1667, 0.6667
heavy hole / (P^2/6): 3.000, 0.000
light hole / (P^2/6): 1.000, 4.000
heavy hole 2|p|^2/m0: 13.00 eV in plane
light hole 2|p|^2/m0: 4.33 eV in plane, 17.33 eV growth
FINITE WELL, ONE-BAND ENVELOPES
electron level 32.4 meV
heavy-hole level 7.5 meV, light-hole 22.3 meV
squared overlaps: heavy 0.9866, light 0.9977
in-plane ratio with overlaps only: 2.967
SPLIT-OFF MIXING, HARD WALLS
E_k = 3.76 meV, mixing angle -0.0685 rad
light hole / P^2: 0.1996 in plane, 0.6008 growth
in-plane heavy/light ratio: 2.505
FINITE WELL, SIX-BAND
light-hole level 21.7 meV
heavy hole / P^2: 0.4933 in plane, 0.0000 growth
light hole / P^2: 0.1795 in plane, 0.6388 growth
in-plane heavy/light ratio: 2.749
light-hole growth/in-plane ratio: 3.559
transition energies: heavy 1.460 eV, light 1.474 eV
dipole length heavy in plane: 0.479 nm
dipole length light in plane: 0.286 nm
dipole length light growth: 0.540 nm
TOP SUBBAND, WAVEVECTOR ALONG CUBIC AXIS x (strengths / P^2)
power of k in growth strength at small k: 4.003
kT = 25.85 meV, thermal electron k = 0.213 1/nm
k = 0.050 1/nm: in plane 0.4909, growth 0.00034
k = 0.100 1/nm: in plane 0.4809, growth 0.00668
k = 0.213 1/nm: in plane 0.3472, growth 0.17998
FIELD 0.05 MV/cm ALONG GROWTH (strengths / P^2)
heavy hole: 0.3650 in plane, 0.0000 growth
light hole: 0.1567 in plane, 0.5637 growth
in-plane heavy/light ratio: 2.329
light-hole tunnelling exponent (single-band barrier mass): 10.3
CONDUCTION STATE
valence admixture: 1.76 percent
ALL CHECKS PASSED
```
